# The Miller-Abrahams Bond Resistance from Linearized Hopping: verification in Python

```python
# RESULT UNDER TEST
# Linearized Miller-Abrahams hopping makes each pair of sites a resistor
#   R = kT/(e^2 nu0) * exp(xi) * (1+exp(-|Ei|/kT)) * (1+exp(-|Ej|/kT)),
#   xi = 2r/a + (|Ei|+|Ej|+|Ei-Ej|)/(2kT),
# and the energy term is the spread of the three levels Ei, Ej, Fermi level.
# Ei, Ej: site energies from the Fermi level (eV); r: distance (nm);
# a: decay length (nm), density ~ exp(-2r/a); nu0: attempt rate (1/s).
# Flows count electrons per second; electrochemical potentials are in eV.
import numpy as np
from scipy.special import expit
from scipy.constants import e as q, k as kB, epsilon_0, pi

a, nu0 = 0.3, 1e13
T_room, T_hot = 300.0, 358.15
kT = kB * T_room / q
kT_hot = kB * T_hot / q


def hop_rate(E_from, E_to, r, kt):
    return nu0 * np.exp(-2 * r / a) * np.exp(-max(E_to - E_from, 0.0) / kt)


def one_way(Ei, Ej, mui, muj, r, kt):
    filled = expit(-(Ei - mui) / kt)
    empty = expit((Ej - muj) / kt)
    return filled * empty * hop_rate(Ei, Ej, r, kt)


def net_flow(Ei, Ej, mui, muj, r, kt):
    return one_way(Ei, Ej, mui, muj, r, kt) - one_way(Ej, Ei, muj, mui, r, kt)


def half_sum(Ei, Ej):
    return (abs(Ei) + abs(Ej) + abs(Ei - Ej)) / 2


def bare_R(Ei, Ej, r, kt):
    return kt / (q * nu0) * np.exp(2 * r / a + half_sum(Ei, Ej) / kt)


def full_R(Ei, Ej, r, kt):
    factor = (1 + np.exp(-abs(Ei) / kt)) * (1 + np.exp(-abs(Ej) / kt))
    return bare_R(Ei, Ej, r, kt) * factor


def measured_R(Ei, Ej, r, kt, shift_i=0.0, shift_j=0.0, share=1.0):
    # Central difference of the defining flow. The drive d is mu_i - mu_j;
    # shift_i, shift_j set how much of it moves the site energies.
    d = 1e-5 * kt
    flows = [net_flow(Ei + s * shift_i * d, Ej + s * shift_j * d,
                      s * share * d, s * (share - 1) * d, r, kt)
             for s in (1, -1)]
    return 2 * d / (q * (flows[0] - flows[1]))


# --- Bond resistance: definition against closed form -----------------------
rng = np.random.default_rng(4)
pairs = [tuple(p) for p in rng.uniform(-0.3, 0.3, (300, 2))]
pairs += [(0.1, 0.1), (-0.1, -0.1), (0.0, 0.0), (0.0, 0.1)]
worst = 0.0
for Ei, Ej in pairs:
    for split in ((0, 0, 1.0), (1, 0, 1.0), (0.3, -0.5, 0.4)):
        R_num = measured_R(Ei, Ej, 1.5, kT, *split)
        worst = max(worst, abs(R_num / full_R(Ei, Ej, 1.5, kT) - 1))
        log_factor = np.log(R_num / bare_R(Ei, Ej, 1.5, kT))
        assert -1e-4 < log_factor < np.log(4) + 1e-4
    # Tilted site energies with a common electrochemical potential: no flow.
    still = net_flow(Ei + 0.05, Ej - 0.03, 0.01, 0.01, 1.5, kT)
    assert abs(still) < 1e-11 * one_way(Ei + 0.05, Ej - 0.03, 0.01, 0.01, 1.5, kT)
assert worst < 1e-4  # finite drive of 1e-5 kT

# --- Energy term without absolute values -----------------------------------
for Ei, Ej, mu in rng.uniform(-1, 1, (2000, 3)):
    upper, lower = max(Ei, Ej), min(Ei, Ej)
    ordered = max(upper - mu, mu - lower, upper - lower)
    spread = np.ptp([Ei, Ej, mu])
    assert abs(half_sum(Ei - mu, Ej - mu) - ordered) < 1e-12
    assert abs(spread - ordered) < 1e-12
unordered = max(-0.05, -0.15, -0.05 + 0.15)
assert abs(unordered - half_sum(-0.05, -0.15)) > 0.04

# --- Example bonds; activation energy in the cold limit --------------------
r_bond = 1.5
bonds = [("above", 0.05, 0.15), ("below", -0.05, -0.15),
         ("astride", 0.05, -0.10), ("near", 0.01, 0.02)]
for name, Ei, Ej in bonds[:3]:
    logs = [np.log(measured_R(Ei, Ej, r_bond, t) / t) for t in (0.004, 0.005)]
    slope = (logs[0] - logs[1]) / (1 / 0.004 - 1 / 0.005)
    assert abs(slope - np.ptp([Ei, Ej, 0.0])) < 1e-4

# --- Five traps between two contacts ---------------------------------------
gap = 6.0
xyz = np.array([[1.2, 0.0, 0.0], [2.4, 0.6, 0.0], [2.6, -0.8, 0.5],
                [3.9, 0.2, 0.3], [4.9, -0.4, 0.0]])
E = np.array([0.05, -0.08, 0.12, 0.03, -0.11, 0.0, 0.0])
n_trap, left, right = 5, 5, 6
names = ["1", "2", "3", "4", "5", "L", "R"]
dist = np.full((7, 7), np.inf)  # direct contact-to-contact hop left out
for i in range(n_trap):
    for j in range(n_trap):
        if i != j:
            dist[i, j] = np.linalg.norm(xyz[i] - xyz[j])
    dist[i, left] = dist[left, i] = xyz[i, 0]
    dist[i, right] = dist[right, i] = gap - xyz[i, 0]
drop = np.append(1 - xyz[:, 0] / gap, [1.0, 0.0])  # linear potential profile


def kirchhoff(kt, resistance):
    g = np.zeros((7, 7))
    for i in range(7):
        for j in range(7):
            if np.isfinite(dist[i, j]):
                g[i, j] = 1 / resistance(E[i], E[j], dist[i, j], kt)
    lap = np.diag(g.sum(axis=1)) - g
    u = np.zeros(7)
    u[left] = 1.0
    u[:n_trap] = np.linalg.solve(lap[:n_trap, :n_trap], g[:n_trap, left])
    return 1 / (lap[left] @ u), g, u


R_net, g_net, u_net = kirchhoff(kT, full_R)
R_net_bare = kirchhoff(kT, bare_R)[0]
R_net_hot = kirchhoff(kT_hot, full_R)[0]
assert 1 <= R_net / R_net_bare <= 4

# Steady state of the nonlinear product-occupation equations, tiny bias.
bias = 1e-4 * kT
scale = np.array([sum(one_way(E[i], E[j], 0, 0, dist[i, j], kT)
                      for j in range(7) if j != i)
                  for i in range(n_trap)]) * bias / kT


def site_flows(u_trap):
    mu = bias * np.append(u_trap, [1.0, 0.0])
    Es = E + bias * drop
    out = [sum(net_flow(Es[i], Es[j], mu[i], mu[j], dist[i, j], kT)
               for j in range(7) if j != i) for i in range(6)]
    return np.array(out[:n_trap]) / scale, out[left]


u = np.full(n_trap, 0.5)
for _ in range(6):
    res = site_flows(u)[0]
    jac = np.array([site_flows(u + step)[0] - res for step in np.eye(n_trap)]).T
    u = u - np.linalg.solve(jac, res)
res, flow_left = site_flows(u)
assert np.max(np.abs(res)) < 1e-8
assert abs(bias / (q * flow_left) / R_net - 1) < 1e-3
assert np.max(np.abs(u - u_net[:n_trap])) < 1e-3


# Full master equation over all 32 occupations: no product assumption.
def many_body(volt):
    Es = E + volt * drop
    size = 2 ** n_trap
    M = np.zeros((size, size))
    current = np.zeros((2, size))
    for s in range(size):
        moves = []
        for i in range(n_trap):
            full_i = (s >> i) & 1
            for c, contact in enumerate((left, right)):
                # A contact level at its own Fermi level is half filled.
                ends = (i, contact) if full_i else (contact, i)
                w = 0.5 * hop_rate(Es[ends[0]], Es[ends[1]], dist[i, contact], kT)
                moves.append((s ^ (1 << i), w))
                sign = -1 if full_i else 1
                current[c, s] += sign * w
            for j in range(n_trap):
                if full_i and not (s >> j) & 1:
                    w = hop_rate(Es[i], Es[j], dist[i, j], kT)
                    moves.append((s ^ (1 << i) ^ (1 << j), w))
        for target, w in moves:
            M[target, s] += w
            M[s, s] -= w
    M /= np.max(np.abs(M))
    M[-1] = 1.0
    rhs = np.zeros(size)
    rhs[-1] = 1.0
    p = np.linalg.solve(M, rhs)
    occ = [sum(p[s] for s in range(size) if (s >> i) & 1) for i in range(n_trap)]
    return current @ p, np.array(occ)


occ_eq = many_body(0.0)[1]
assert np.max(np.abs(occ_eq - expit(-E[:n_trap] / kT))) < 1e-7
small = 0.01 * kT
I_plus, I_minus = many_body(small)[0], many_body(-small)[0]
assert abs(I_plus[0] + I_plus[1]) < 1e-5 * abs(I_plus[0])
R_corr = 2 * small / (q * (I_plus[0] - I_minus[0]))
# Minimum principle of dissipation: correlations cannot lower the resistance.
assert R_corr > R_net * (1 - 1e-3)
V_read = 0.2
R_read = [V / (q * many_body(V)[0][0]) for V in (V_read, -V_read)]

# --- Effects left out, for the example's numbers ---------------------------
field = V_read / gap                       # V/nm; 1 V/nm = 10 MV/cm
x = field * r_bond / kT
Ei, Ej = 0.05, 0.15
ratios = []
for sgn in (1, -1):
    d = sgn * field * r_bond
    flow = net_flow(Ei + d, Ej, d, 0.0, r_bond, kT)   # occupations frozen
    ratios.append(q * flow * full_R(Ei, Ej, r_bond, kT) / d)
assert abs(ratios[0] / ((np.exp(x) - 1) / x) - 1) < 1e-9
assert abs(ratios[1] / ((1 - np.exp(-x)) / x) - 1) < 1e-9
gapE = Ej - Ei
bose = 1 / np.expm1(gapE / kT) / np.exp(-gapE / kT)
kappa = 20.0
coulomb = q / (4 * pi * epsilon_0 * kappa * r_bond * 1e-9)
depth = 1.0

# --- Output ----------------------------------------------------------------
print(f"decay length a = {a} nm, attempt rate = {nu0:.0e} 1/s")
print(f"kT at {T_room:.0f} K = {kT:.5f} eV; at {T_hot:.2f} K = {kT_hot:.5f} eV")
print(f"prefactor kT/(e^2 nu0) = {kT/(q*nu0)/1e3:.3f} kOhm")
print(f"bond length = {r_bond} nm, 2r/a = {2*r_bond/a:.3f}")
for name, Ei, Ej in bonds:
    rb, rf = bare_R(Ei, Ej, r_bond, kT), full_R(Ei, Ej, r_bond, kT)
    xi = 2 * r_bond / a + half_sum(Ei, Ej) / kT
    print(f"bond {name}: Ei = {Ei:.2f} eV, Ej = {Ej:.2f} eV")
    print(f"  spread = {half_sum(Ei, Ej):.3f} eV, exponent xi = {xi:.3f}")
    print(f"  R bare = {rb/1e9:.3f}, full = {rf/1e9:.3f} GOhm, factor {rf/rb:.4f}")
print(f"maximum of Ei, Ej, Ei - Ej, bond below = {unordered:.3f} eV (wrong)")
print(f"largest relative error, closed form vs flows = {worst:.1e}")
print(f"gap = {gap} nm; traps (x, y, z in nm; E in eV):")
for i in range(n_trap):
    print(f"  trap {names[i]}: {xyz[i,0]}, {xyz[i,1]}, {xyz[i,2]}; {E[i]}")
print(f"network R, full bonds = {R_net/1e9:.3f} GOhm")
print(f"network R, bare exponents = {R_net_bare/1e9:.3f} GOhm")
print(f"network R at {T_hot:.2f} K = {R_net_hot/1e9:.3f} GOhm")
print("bonds carrying over 10% of the current (share, exponent):")
for i in range(7):
    for j in range(7):
        share = g_net[i, j] * (u_net[i] - u_net[j]) * R_net
        if share > 0.1:
            xi = 2 * dist[i, j] / a + half_sum(E[i], E[j]) / kT
            print(f"  {names[i]} to {names[j]}: {share:.3f}, {xi:.2f}")
print("trap potentials / bias:", " ".join(f"{v:.3f}" for v in u_net[:n_trap]))
print(f"R with correlations / network R = {R_corr/R_net:.4f}")
print(f"read voltage = {V_read} V, field = {10*field:.3f} MV/cm")
print(f"field where e F r = kT = {10*kT/r_bond:.3f} MV/cm")
print(f"e F r / kT on bond above = {x:.3f}")
print(f"its flow / linear flow: up {ratios[0]:.3f}, down {ratios[1]:.3f}")
print(f"cell R at +V, -V / linear R with correlations = {R_read[0]/R_corr:.3f}, {R_read[1]/R_corr:.3f}")
print(f"one-phonon Bose factor on conductance, {gapE:.2f} eV = {bose:.4f}")
print(f"1 to 2 nm: (r/a)^2 grows x{(2.0/1.0)**2:.0f}, exp(2r/a) x{np.exp(2/a):.0f}")
print(f"Coulomb, permittivity {kappa:.0f}: {coulomb:.4f} eV = {coulomb/kT:.3f} kT")
for lam in (0.5, 1.0):
    extra = ((lam + gapE) ** 2 / (4 * lam) - gapE) / kT
    print(f"relaxation {lam} eV, classical phonons: extra exponent {extra:.2f}, factor {np.exp(extra):.3g}")
print(f"band emission from {depth} eV: exponent {depth/kT:.2f}")
print(f"direct tunnelling across gap: exponent 2L/a = {2*gap/a:.1f}")
print("all good")
```

It prints:

```
decay length a = 0.3 nm, attempt rate = 1e+13 1/s
kT at 300 K = 0.02585 eV; at 358.15 K = 0.03086 eV
prefactor kT/(e^2 nu0) = 16.136 kOhm
bond length = 1.5 nm, 2r/a = 10.000
bond above: Ei = 0.05 eV, Ej = 0.15 eV
  spread = 0.150 eV, exponent xi = 15.802
  R bare = 117.657, full = 135.072 GOhm, factor 1.1480
bond below: Ei = -0.05 eV, Ej = -0.15 eV
  spread = 0.150 eV, exponent xi = 15.802
  R bare = 117.657, full = 135.072 GOhm, factor 1.1480
bond astride: Ei = 0.05 eV, Ej = -0.10 eV
  spread = 0.150 eV, exponent xi = 15.802
  R bare = 117.657, full = 137.479 GOhm, factor 1.1685
bond near: Ei = 0.01 eV, Ej = 0.02 eV
  spread = 0.020 eV, exponent xi = 10.774
  R bare = 0.770, full = 1.890 GOhm, factor 2.4539
maximum of Ei, Ej, Ei - Ej, bond below = 0.100 eV (wrong)
largest relative error, closed form vs flows = 5.0e-06
gap = 6.0 nm; traps (x, y, z in nm; E in eV):
  trap 1: 1.2, 0.0, 0.0; 0.05
  trap 2: 2.4, 0.6, 0.0; -0.08
  trap 3: 2.6, -0.8, 0.5; 0.12
  trap 4: 3.9, 0.2, 0.3; 0.03
  trap 5: 4.9, -0.4, 0.0; -0.11
network R, full bonds = 79.993 GOhm
network R, bare exponents = 59.237 GOhm
network R at 358.15 K = 48.752 GOhm
bonds carrying over 10% of the current (share, exponent):
  1 to 2: 0.779, 13.97
  1 to 3: 0.213, 15.90
  2 to 4: 0.765, 14.80
  3 to 4: 0.230, 15.66
  4 to 5: 0.898, 13.44
  4 to R: 0.101, 15.16
  5 to R: 0.899, 11.59
  L to 1: 0.997, 9.93
trap potentials / bias: 0.991 0.770 0.593 0.206 0.040
R with correlations / network R = 1.6419
read voltage = 0.2 V, field = 0.333 MV/cm
field where e F r = kT = 0.172 MV/cm
e F r / kT on bond above = 1.934
its flow / linear flow: up 3.060, down 0.442
cell R at +V, -V / linear R with correlations = 0.403, 0.561
one-phonon Bose factor on conductance, 0.10 eV = 1.0213
1 to 2 nm: (r/a)^2 grows x4, exp(2r/a) x786
Coulomb, permittivity 20: 0.0480 eV = 1.857 kT
relaxation 0.5 eV, classical phonons: extra exponent 3.09, factor 22.1
relaxation 1.0 eV, classical phonons: extra exponent 7.83, factor 2.52e+03
band emission from 1.0 eV: exponent 38.68
direct tunnelling across gap: exponent 2L/a = 40.0
all good
```
